# Exchange-driven dimerization and switchable polarization in an ionic spin-Peierls chain: verification in Python

```python
"""
Result under test: a half-filled Mott chain with alternating site energies
dimerizes through exchange and acquires the cell dipole (units e*angstrom)
    p = z*u - (q_r*d_r - q_l*d_l),
    q_b = 8 t_b^2 U Delta P_b/(U^2-Delta^2)^2,  P_b = <1/4 - S.S> on bond b.
A = high-energy site, B = low-energy site, Delta = their energy difference.
Bond r has A on its left, bond l has B on its left.  A moves by +u/2 and B by
-u/2, so d_r = d-u and d_l = d+u.  Core charges are 1+z on A and 1-z on B.
Hopping is t*exp(+beta*u) on r and t*exp(-beta*u) on l.  Energies in eV,
lengths in angstrom, fields in V/angstrom.  K is the stiffness per cell.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh

HOP, U, DELTA = 0.12, 3.0, 1.8
D, BETA, K = 3.5, 2.0, 2.0
Z, AREA = -1.0, 60.0
MASS_A, MASS_B = 420.0, 200.0      # rough molecular masses, atomic mass units
EPS = 3.0                          # rough background dielectric constant
KB = const.k / const.e
TO_UC = const.e * 1e20 * 100       # e/angstrom^2 to uC/cm^2


def exchange(t, delta):
    return 4 * t**2 * U / (U**2 - delta**2)


def transfer_factor(t, delta):
    return 8 * t**2 * U * delta / (U**2 - delta**2)**2


def configurations(n, count):
    return np.array([s for s in range(2**n) if bin(s).count("1") == count])


def singlet_operators(n, up):
    """Sums of 1/4 - S.S over the r bonds and over the l bonds of a ring."""
    states = configurations(n, up)
    dim = len(states)
    result = []
    for start in (0, 1):
        rows, cols, vals = [], [], []
        for i in range(start, n, 2):
            j = (i + 1) % n
            anti = np.where(((states >> i) ^ (states >> j)) & 1)[0]
            flipped = states[anti] ^ ((1 << i) | (1 << j))
            rows += [anti, np.searchsorted(states, flipped)]
            cols += [anti, anti]
            vals += [np.full(len(anti), 0.5), np.full(len(anti), -0.5)]
        result.append(coo_matrix((np.concatenate(vals),
                      (np.concatenate(rows), np.concatenate(cols))),
                      shape=(dim, dim)).tocsr())
    return result


def spin_ground(jr, jl, ops):
    matrix = -(jr * ops[0] + jl * ops[1])
    start = np.random.default_rng(3).normal(size=matrix.shape[0])
    energy, vec = eigsh(matrix, k=1, which="SA", v0=start)
    return energy[0], vec[:, 0]


def bond_exchange(u, t=HOP, field=0.0):
    return (exchange(t * np.exp(BETA * u), DELTA - field * (D - u)),
            exchange(t * np.exp(-BETA * u), DELTA + field * (D + u)))


def correlations(u, n, ops):
    jr, jl = bond_exchange(u)
    _, vec = spin_ground(jr, jl, ops)
    return [vec @ (op @ vec) / (n / 2) for op in ops]


def transferred(u, pr, pl, t=HOP):
    return (transfer_factor(t * np.exp(BETA * u), DELTA) * pr,
            transfer_factor(t * np.exp(-BETA * u), DELTA) * pl)


def transfer_dipole(u, pr, pl, t=HOP):
    qr, ql = transferred(u, pr, pl, t)
    return -(qr * (D - u) - ql * (D + u))


def lattice_energy(u, n, ops, field=0.0):
    jr, jl = bond_exchange(u, field=field)
    return spin_ground(jr, jl, ops)[0] / (n / 2) + K*u*u/2 - Z*u*field


def slope(u, n, ops):
    pr, pl = correlations(u, n, ops)
    jr, jl = bond_exchange(u)
    return K * u - 2 * BETA * (jr * pr - jl * pl)


def hubbard_dipole(u, t, delta, n=6, steps=16):
    """Cell dipole from the many-body Berry phase, cores of charge one."""
    states = configurations(n, n // 2)
    dim = len(states)
    place = {int(s): k for k, s in enumerate(states)}
    occ = (states[:, None] >> np.arange(n)) & 1
    x = D * np.arange(n) + np.where(np.arange(n) % 2 == 0, u/2, -u/2)
    site = np.where(np.arange(n) % 2 == 0, delta/2, -delta/2)
    total = occ[:, None, :] + occ[None, :, :]
    diagonal = (total @ site + U * (occ @ occ.T)).ravel()
    position = ((total - 1) @ x).ravel()
    length = n * D

    def ground(kappa):
        hop = np.zeros((dim, dim), complex)
        for i in range(n):
            j = (i + 1) % n
            sign_u = 1 if i % 2 == 0 else -1
            amp = -t * np.exp(sign_u * BETA * u)
            amp = amp * np.exp(-1j * kappa * (D - sign_u * u))
            for k, s in enumerate(states):
                s = int(s)
                if (s >> i) & 1 and not (s >> j) & 1:
                    low, high = min(i, j), max(i, j)
                    between = sum((s >> m) & 1 for m in range(low+1, high))
                    new = place[s ^ (1 << i) ^ (1 << j)]
                    hop[new, k] += amp * (-1)**between
        hop = hop + hop.conj().T
        one = np.eye(dim)
        ham = np.kron(hop, one) + np.kron(one, hop) + np.diag(diagonal)
        val, vec = eigh(ham, subset_by_index=[0, 0])
        return val[0], vec[:, 0]

    energy, first = ground(0.0)
    previous, product = first, 1.0 + 0j
    for m in range(1, steps + 1):
        if m < steps:
            current = ground(2 * np.pi * m / (steps * length))[1]
        else:
            current = np.exp(-2j * np.pi * position / length) * first
        product *= np.vdot(previous, current)
        previous = current
    mean_x = -length / (2 * np.pi) * np.angle(product)
    return -mean_x / (n / 2), energy


# Equilibrium dimerization on a 14-site ring, checked on a 16-site ring.
N = 14
ring = {n: singlet_operators(n, n // 2) for n in (6, 8, 12, 14, 16)}
u0 = brentq(slope, 0.01, 0.15, args=(N, ring[N]), xtol=1e-7)
u0_16 = brentq(slope, 0.8*u0, 1.2*u0, args=(16, ring[16]), xtol=1e-5)
assert abs(u0_16 / u0 - 1) < 0.05
step = 1e-3
numeric = (lattice_energy(u0 + step, N, ring[N])
           - lattice_energy(u0 - step, N, ring[N])) / (2 * step)
assert abs(numeric) < 1e-4
assert lattice_energy(u0, N, ring[N]) < lattice_energy(0, N, ring[N])
assert abs(lattice_energy(u0, N, ring[N])
           - lattice_energy(-u0, N, ring[N])) < 1e-10

# Magnetic softening sets the largest stiffness that still dimerizes.
threshold = {}
for n in (8, 12, 16):
    h = 0.004
    change = lattice_energy(h, n, ring[n]) - lattice_energy(0, n, ring[n])
    threshold[n] = K - 2 * change / h**2
assert threshold[8] < threshold[12] < threshold[16]
assert threshold[16] > K

# Uniform-chain energy extrapolated in 1/N^2, then the depth of the wells.
p12 = np.mean(correlations(0.0, 12, ring[12]))
p14 = np.mean(correlations(0.0, 14, ring[14]))
p_uniform = (14**2 * p14 - 12**2 * p12) / (14**2 - 12**2)
assert abs(p_uniform - np.log(2)) < 1e-3
J0 = exchange(HOP, DELTA)
depth = -2 * J0 * p_uniform - lattice_energy(u0, N, ring[N])
assert depth > 0

# Dipoles of both patterns, and the field derivative of the energy.
pr, pl = correlations(u0, N, ring[N])
qr, ql = transferred(u0, pr, pl)
p_transfer = transfer_dipole(u0, pr, pl)
dipole = Z * u0 + p_transfer
pr_m, pl_m = correlations(-u0, N, ring[N])
dipole_minus = -Z * u0 + transfer_dipole(-u0, pr_m, pl_m)
assert dipole < 0 < dipole_minus
assert 2 * BETA * u0 > np.arctanh(u0 / D)
for sign, expected in ((1, dipole), (-1, dipole_minus)):
    f = 1e-3
    derivative = -(lattice_energy(sign*u0, N, ring[N], f)
                   - lattice_energy(sign*u0, N, ring[N], -f)) / (2*f)
    assert abs(derivative / expected - 1) < 1e-3

# Full Hubbard ring of six sites against the second-order formula.
pr6, pl6 = correlations(u0, 6, ring[6])
formula6 = transfer_dipole(u0, pr6, pl6)
berry_plus, _ = hubbard_dipole(u0, HOP, DELTA)
berry_minus, _ = hubbard_dipole(-u0, HOP, DELTA)
assert berry_plus < 0 < berry_minus
assert abs(berry_plus + berry_minus) < 1e-7
error_full = abs(formula6 / berry_plus - 1)
berry_small, energy_small = hubbard_dipole(u0, HOP / 4, DELTA)
formula_small = transfer_dipole(u0, pr6, pl6, HOP / 4)
error_small = abs(formula_small / berry_small - 1)
assert error_small < 0.015 and error_small < error_full / 4
jr_s, jl_s = bond_exchange(u0, HOP / 4)
assert abs(-3 * (jr_s*pr6 + jl_s*pl6) / energy_small - 1) < 0.01
berry_equal, _ = hubbard_dipole(u0, HOP, 0.0, steps=6)
assert abs(berry_equal) < 1e-7

# Coherent switching field from the slope of the well.
grid = np.linspace(0, 0.08, 33)
pairs = np.array([correlations(v, N, ring[N]) for v in grid])
assert np.all(pairs[1:, 0] > pairs[1:, 1])
curve = np.array([Z*v + transfer_dipole(v, *c) for v, c in zip(grid, pairs)])
forces = []
for v, c in zip(grid, pairs):
    jr, jl = bond_exchange(v)
    forces.append(K*v - 2*BETA*(jr*c[0] - jl*c[1]))
needed = np.array(forces) / np.gradient(curve, grid, edge_order=2)
f_switch = np.max(needed[grid < u0])
above = [lattice_energy(v, N, ring[N], 1.15*f_switch) for v in grid[::2]]
below = [lattice_energy(v, N, ring[N], 0.85*f_switch) for v in grid[::2]]
assert np.all(np.diff(above) > 0) and np.any(np.diff(below) < 0)

# Spin gap, and the temperature at which the uniform ring becomes stable
# against a classical dimerization that is equal in all cells.
jr0, jl0 = bond_exchange(u0)
gap = (spin_ground(jr0, jl0, singlet_operators(N, N//2 + 1))[0]
       - spin_ground(jr0, jl0, ring[N])[0])


def stability_temperature(n):
    h, spectra, weights = 0.01, [[], []], []
    for up in range(n // 2, n + 1):
        ops = [op.toarray() for op in singlet_operators(n, up)]
        weights.append(np.full(len(ops[0]), 1 if up == n // 2 else 2))
        for k, v in enumerate((0.0, h)):
            jr, jl = bond_exchange(v)
            spectra[k].append(eigvalsh(-(jr*ops[0] + jl*ops[1])))
    weight = np.concatenate(weights)
    levels = [np.concatenate(s) for s in spectra]

    def curvature(temp):
        free = []
        for e in levels:
            part = np.sum(weight * np.exp(-(e - e.min()) / (KB*temp)))
            free.append((e.min() - KB*temp*np.log(part)) / (n / 2))
        return K + 2 * (free[1] - free[0]) / h**2
    return brentq(curvature, 10, 1000)


temp10, temp12 = stability_temperature(10), stability_temperature(12)

# Sizes of further neglected effects.
mass = MASS_A * MASS_B / (MASS_A + MASS_B) * const.atomic_mass
omega = np.sqrt(K * const.e * 1e20 / mass)
phonon = const.hbar * omega / const.e
zero_point = np.sqrt(const.hbar / (2 * mass * omega)) * 1e10
attraction = const.e / (4*np.pi*const.epsilon_0*EPS*D*1e-10)
attraction_shift = attraction * u0 / D
to_pol = TO_UC / (2 * D * AREA)

print(f"inputs: t={HOP} eV, U={U} eV, Delta={DELTA} eV, z={Z:.0f}")
print(f"inputs: d={D} A, beta={BETA} 1/A, K={K} eV/A^2, area={AREA} A^2")
print(f"charge-transfer costs U-Delta, U+Delta: {U-DELTA:.2f}, {U+DELTA:.2f} eV")
print(f"uniform exchange J: {J0:.5f} eV")
print(f"uniform P extrapolated, ln 2: {p_uniform:.5f}, {np.log(2):.5f}")
for n in threshold:
    print(f"threshold stiffness (finite-step estimate), {n}-site ring: {threshold[n]:.3f} eV/A^2")
print(f"equilibrium u, 14 and 16 sites: {u0:.5f}, {u0_16:.5f} A")
print(f"short and long bond lengths: {D-u0:.4f}, {D+u0:.4f} A")
print(f"exchange J_r, J_l at +u0: {jr0:.5f}, {jl0:.5f} eV")
print(f"singlet weights P_r, P_l at +u0: {pr:.4f}, {pl:.4f}")
print(f"transferred electrons q_r, q_l: {qr:.5f}, {ql:.5f}")
print(f"site charge on A after transfer: {Z+qr+ql:.4f} e")
print(f"well depth per cell: {depth:.6f} eV")
print(f"core part of dipole at +u0: {Z*u0:.5f} e A")
print(f"transfer part of dipole at +u0: {p_transfer:.5f} e A")
print(f"total dipole at +u0 (short A-B): {dipole:.5f} e A")
print(f"total dipole at -u0 (short B-A): {dipole_minus:.5f} e A")
print(f"polarization at +u0: {dipole*to_pol:.4f} uC/cm^2")
print(f"polarization at -u0: {dipole_minus*to_pol:.4f} uC/cm^2")
print(f"sign-reversal core charge z* at this u: {-p_transfer/u0:.4f}")
print(f"coherent switching field (order of magnitude only, rises with ring length): {f_switch:.6f} V/A = {100*f_switch:.3f} MV/cm")
print(f"6-site transfer dipole, formula at +u0: {formula6:.5f} e A")
print(f"6-site Berry dipole at +u0, -u0: {berry_plus:.5f}, {berry_minus:.5f} e A")
print(f"formula error at t: {100*error_full:.2f} percent")
print(f"formula error at t/4: {100*error_small:.2f} percent")
print(f"6-site Berry dipole at Delta=0: {abs(berry_equal):.1e} e A")
print(f"spin gap at u0, 14 sites: {gap:.5f} eV")
print(f"uniform ring stable against equal classical dimerization above (finite-step estimate, rises with ring length), 10 sites: {temp10:.1f} K")
print(f"uniform ring stable against equal classical dimerization above (finite-step estimate, rises with ring length), 12 sites: {temp12:.1f} K")
print(f"rough masses A, B: {MASS_A:.0f}, {MASS_B:.0f} atomic mass units")
print(f"bare phonon energy: {phonon:.5f} eV")
print(f"zero-point spread of u in one cell: {zero_point:.4f} A")
print(f"intersite attraction, dielectric constant {EPS:.0f}: {attraction:.3f} eV")
print(f"its change for a shift u0: {attraction_shift:.4f} eV")
print(f"resulting change of q_r, opposite in sign for q_l, at fixed u and P (relaxing u changes the dipole far more): {200*attraction_shift/(U-DELTA):.2f} percent")
print(f"field drop per bond/(U-Delta): {f_switch*D/(U-DELTA):.4f}")
print("tests ok")
```

Printed output:

```
inputs: t=0.12 eV, U=3.0 eV, Delta=1.8 eV, z=-1
inputs: d=3.5 A, beta=2.0 1/A, K=2.0 eV/A^2, area=60.0 A^2
charge-transfer costs U-Delta, U+Delta: 1.20, 4.80 eV
uniform exchange J: 0.03000 eV
uniform P extrapolated, ln 2: 0.69310, 0.69315
threshold stiffness (finite-step estimate), 8-site ring: 2.179 eV/A^2
threshold stiffness (finite-step estimate), 12-site ring: 2.786 eV/A^2
threshold stiffness (finite-step estimate), 16-site ring: 3.322 eV/A^2
equilibrium u, 14 and 16 sites: 0.04406, 0.04458 A
short and long bond lengths: 3.4559, 3.5441 A
exchange J_r, J_l at +u0: 0.03578, 0.02515 eV
singlet weights P_r, P_l at +u0: 0.9244, 0.4392
transferred electrons q_r, q_l: 0.02067, 0.00691
site charge on A after transfer: -0.9724 e
well depth per cell: 0.000599 eV
core part of dipole at +u0: -0.04406 e A
transfer part of dipole at +u0: -0.04698 e A
total dipole at +u0 (short A-B): -0.09103 e A
total dipole at -u0 (short B-A): 0.09103 e A
polarization at +u0: -0.3473 uC/cm^2
polarization at -u0: 0.3473 uC/cm^2
sign-reversal core charge z* at this u: 1.0662
coherent switching field (order of magnitude only, rises with ring length): 0.005974 V/A = 0.597 MV/cm
6-site transfer dipole, formula at +u0: -0.03945 e A
6-site Berry dipole at +u0, -u0: -0.03654, 0.03654 e A
formula error at t: 7.98 percent
formula error at t/4: 0.60 percent
6-site Berry dipole at Delta=0: 1.4e-16 e A
spin gap at u0, 14 sites: 0.01702 eV
uniform ring stable against equal classical dimerization above (finite-step estimate, rises with ring length), 10 sites: 71.0 K
uniform ring stable against equal classical dimerization above (finite-step estimate, rises with ring length), 12 sites: 74.7 K
rough masses A, B: 420, 200 atomic mass units
bare phonon energy: 0.00786 eV
zero-point spread of u in one cell: 0.0443 A
intersite attraction, dielectric constant 3: 1.371 eV
its change for a shift u0: 0.0173 eV
resulting change of q_r, opposite in sign for q_l, at fixed u and P (relaxing u changes the dipole far more): 2.88 percent
field drop per bond/(U-Delta): 0.0174
tests ok
```
